# Bohr's helium with two opposite electrons: energy and stability

## Problem

A point nucleus of charge $Z$ is held fixed at the origin. Two electrons move around it on one circle, always at opposite ends of a diameter. They obey classical mechanics with Coulomb forces, and Bohr's condition gives each of them one unit $\hbar$ of angular momentum. Radiation, spin and relativity are left out. In Hartree atomic units the electron mass, the elementary charge and $\hbar$ all equal 1.

(a) Show that the energy is $-(Z-\tfrac14)^2$, which is $-3.0625$ hartree for helium.

(b) Displace the electrons slightly and let them move by Newton's equations. Is there a small disturbance that grows exponentially? If so, how fast does it grow in helium?

## A first estimate by scaling

**Energy.** Leave out the repulsion at first. Angular momentum 1 on a circle of radius $a$ means a speed $v=1/a$. The balance $v^2/a=Z/a^2$ then gives

$$a\approx\frac1Z,\qquad v\approx Z,\qquad \omega=\frac va\approx Z^2 .$$

Each electron has the energy $v^2/2-Z/a=-Z^2/2$, so the pair has $-Z^2$. The electrons are $2a$ apart, and at this radius their repulsion adds $1/(2a)=Z/2$. The estimate is

$$E\approx -Z^2+\frac Z2 ,$$

or $-4+1=-3$ hartree for helium.

**Stability.** Suppose that electron 1 runs ahead of its place by a small angle $\theta$ and electron 2 lags by the same angle. Their separation shrinks from $2a$ to $2a\cos\theta$, and the repulsion energy becomes

$$U=\frac{1}{2a\cos\theta}\approx\frac1{2a}\left(1+\frac{\theta^2}{2}\right).$$

The repulsion exerts opposite torques $N_1=-N_2$ on the two electrons. When $\theta$ grows by $d\theta$, electron 1 turns by $+d\theta$ and electron 2 by $-d\theta$, so the work done is $(N_1-N_2)\,d\theta=2N_1\,d\theta=-dU$. Hence

$$N_1=-\frac12\frac{dU}{d\theta}=-\frac{\theta}{4a}.$$

The electron that is ahead is pushed back. This looks like a restoring effect, but an orbiting electron responds to it in an unexpected way. A circular orbit with angular momentum $L$ has radius $L^2/Z$ and angular frequency $Z^2/L^3$. A small loss of angular momentum therefore moves the electron inward and makes it go round faster:

$$\delta\omega=-3\omega\,\delta L\qquad\text{at } L=1 .$$

If the changes are slow compared with a revolution, the orbit stays nearly circular and this relation can be used at each moment. With $d\theta/dt=\delta\omega$ and $d(\delta L)/dt=N_1$,

$$\frac{d^2\theta}{dt^2}=-3\omega N_1=\frac{3\omega}{4a}\,\theta\approx\frac34Z^3\,\theta .$$

The sign is positive, so $\theta$ grows exponentially, at the rate

$$\gamma\approx\sqrt{\tfrac34}\,Z^{3/2},\qquad \lambda\equiv\frac{\gamma}{\omega}\approx\sqrt{\frac{3}{4Z}} .$$

For helium this gives $\gamma\approx2.45$ a.u. and $\lambda\approx0.612$. The derivation assumed slow growth, $\lambda\ll1$, which requires large $Z$. For $Z=2$ the result is a warning of instability and not yet a proof.

## Exact solution

### The orbit and its energy

Each electron is pulled inward by $Z/a^2$ and pushed outward by $1/(2a)^2=1/(4a^2)$. The balance on the circle is

$$\omega^2a=\frac{Z}{a^2}-\frac{1}{4a^2}=\frac{q}{a^2},\qquad q\equiv Z-\frac14 .$$

The repulsion acts like a reduction of the nuclear charge by one quarter. The orbit exists only for $q>0$; otherwise the net force is not inward. Multiplying by $a^3$ gives $\omega^2a^4=qa$. Bohr's condition for each electron is $\omega a^2=1$, so the left side is 1 and

$$a=\frac1q,\qquad \omega=\frac1{a^2}=q^2 .$$

The energy consists of two kinetic energies $\tfrac12\omega^2a^2$, two attractions $-Z/a$ and one repulsion $1/(2a)$:

$$E=\omega^2a^2-\frac{2Z}{a}+\frac1{2a}=\omega^2a^2-\frac{2q}{a}=q^2-2q^2=-\left(Z-\frac14\right)^2 .$$

For helium $q=1.75$. The radius is $1/1.75=0.5714$ bohr and the angular frequency is $1.75^2=3.0625$ a.u. The three parts of the energy are

$$E=3.0625-7.0000+0.8750=-3.0625\ \text{hartree},$$

or $-83.335$ eV. This proves part (a).

### Separating the disturbances

Let $\mathbf r_1$ and $\mathbf r_2$ be the positions of the electrons, and define

$$\mathbf R=\tfrac12(\mathbf r_1+\mathbf r_2),\qquad \mathbf s=\tfrac12(\mathbf r_1-\mathbf r_2),$$

so that $\mathbf r_1=\mathbf s+\mathbf R$ and $\mathbf r_2=-(\mathbf s-\mathbf R)$. On the undisturbed orbit $\mathbf R=0$ and $|\mathbf s|=a$. The repulsive force on electron 1 is

$$\frac{\mathbf r_1-\mathbf r_2}{|\mathbf r_1-\mathbf r_2|^3}=\frac{2\mathbf s}{8|\mathbf s|^3}=\frac{\mathbf s}{4|\mathbf s|^3},$$

and the force on electron 2 is its negative. Half the sum and half the difference of Newton's equations are

$$\ddot{\mathbf R}=-\frac Z2\left[\frac{\mathbf s+\mathbf R}{|\mathbf s+\mathbf R|^3}-\frac{\mathbf s-\mathbf R}{|\mathbf s-\mathbf R|^3}\right],$$

$$\ddot{\mathbf s}=-\frac Z2\left[\frac{\mathbf s+\mathbf R}{|\mathbf s+\mathbf R|^3}+\frac{\mathbf s-\mathbf R}{|\mathbf s-\mathbf R|^3}\right]+\frac{\mathbf s}{4|\mathbf s|^3}.$$

The second equation does not change when $\mathbf R$ is replaced by $-\mathbf R$. It therefore contains no term linear in $\mathbf R$, and to first order $\mathbf s$ moves as if $\mathbf R$ were zero:

$$\ddot{\mathbf s}=-q\,\frac{\mathbf s}{|\mathbf s|^3}.$$

This is Kepler motion. A symmetric disturbance, which keeps the electrons opposite each other, turns the circle into a slightly different ellipse or tilts its plane. A changed period makes the electrons drift along the orbit relative to the undisturbed motion, but this drift is proportional to time and is not exponential. An instability of the kind asked for must come from $\mathbf R$.

### The equation for the midpoint

Let $\mathbf n=\mathbf s/|\mathbf s|$ point from the nucleus to electron 1. To first order in $\mathbf R$, $|\mathbf s\pm\mathbf R|^2\approx a^2\pm2a\,\mathbf n\cdot\mathbf R$, hence

$$|\mathbf s\pm\mathbf R|^{-3}\approx\frac1{a^3}\left(1\mp\frac{3\,\mathbf n\cdot\mathbf R}{a}\right).$$

Since $\mathbf s=a\mathbf n$, multiplication gives

$$\frac{\mathbf s\pm\mathbf R}{|\mathbf s\pm\mathbf R|^3}\approx\frac1{a^3}\left[\mathbf s\pm\mathbf R\mp3\mathbf n(\mathbf n\cdot\mathbf R)\right].$$

In the difference $\mathbf s$ cancels and the other terms double, so

$$\ddot{\mathbf R}=-\frac{Z}{a^3}\left[\mathbf R-3\mathbf n(\mathbf n\cdot\mathbf R)\right].$$

The full charge $Z$ appears here, not $q$, because the repulsion has dropped out of the sum of the two forces.

Now use axes that turn with the orbit: $\mathbf n$, the direction $\mathbf t$ in which electron 1 moves, and the normal $\mathbf k$ to the plane. Write $\mathbf R=x\mathbf n+y\mathbf t+z\mathbf k$. Since $\dot{\mathbf n}=\omega\mathbf t$ and $\dot{\mathbf t}=-\omega\mathbf n$, two differentiations give

$$\ddot{\mathbf R}=(\ddot x-2\omega\dot y-\omega^2x)\mathbf n+(\ddot y+2\omega\dot x-\omega^2y)\mathbf t+\ddot z\,\mathbf k .$$

The right side of the equation of motion has the components $(Z/a^3)(2x,\,-y,\,-z)$. Divide everything by $\omega^2$ and let a prime denote a derivative with respect to $\omega t$. The constant that remains is

$$\kappa=\frac{Z}{a^3\omega^2}=\frac{Z}{q}=\frac{Z}{Z-\frac14},$$

where $\omega^2a^3=q$ was used. The three equations are

$$x''-2y'-(1+2\kappa)x=0,$$
$$y''+2x'-(1-\kappa)y=0,$$
$$z''+\kappa z=0 .$$

The motion out of the plane is a stable oscillation. In the plane, insert $x=Xe^{\lambda\omega t}$ and $y=Ye^{\lambda\omega t}$:

$$(\lambda^2-1-2\kappa)X-2\lambda Y=0,\qquad 2\lambda X+(\lambda^2-1+\kappa)Y=0 .$$

A solution other than $X=Y=0$ requires a vanishing determinant:

$$(\lambda^2-1-2\kappa)(\lambda^2-1+\kappa)+4\lambda^2=0 .$$

The product contributes $-(2+\kappa)\lambda^2$ to the quadratic term, and $4\lambda^2$ is added to it. The constant term is $(-1-2\kappa)(-1+\kappa)=(1+2\kappa)(1-\kappa)$. Thus

$$\lambda^4+(2-\kappa)\lambda^2+(1+2\kappa)(1-\kappa)=0 .$$

This is a quadratic equation for $\lambda^2$, and its constant term is the product of the two roots. For every $Z>\tfrac14$ we have $\kappa>1$, so the product is negative. Two complex conjugate roots would have a positive product, so the roots are real, one positive and one negative. The positive one gives a real $\lambda>0$, and the orbit is linearly unstable.

The discriminant is $(2-\kappa)^2+4(1+2\kappa)(\kappa-1)=9\kappa^2-8\kappa$, and the positive root is

$$\lambda^2=\frac{\kappa-2+\sqrt{9\kappa^2-8\kappa}}{2}.$$

### Helium

For $Z=2$, $\kappa=2/1.75=8/7$. The number under the square root is $576/49-448/49=128/49$, so

$$\lambda^2=\frac{-6+\sqrt{128}}{14}=0.3796,\qquad \lambda=0.6161 .$$

The growth rate is $\lambda\omega=0.6161\times3.0625=1.887$ a.u. The disturbance grows by a factor $e$ in $0.530$ a.u. of time, or $12.8$ attoseconds. One revolution takes $2\pi/3.0625=2.052$ a.u., during which the factor is $e^{2\pi\lambda}\approx48$.

The other root, $\lambda^2=-1.2367$, belongs to an oscillation at $1.112$ times the orbital frequency. The value $-\lambda$ gives a decaying motion. A small disturbance of $\mathbf R$ generally contains all of these parts, and it grows unless its share of the growing one is zero.

In the growing motion the first of the two amplitude equations gives

$$\frac yx=\frac{\lambda^2-1-2\kappa}{2\lambda}=-2.36 .$$

Both electrons are displaced by the same vector $\mathbf R$. If $x>0$, electron 1 is farther from the nucleus and, since $y<0$, behind its place. Electron 2 moves in the direction $-\mathbf t$, so it is closer to the nucleus and ahead. The outer electron lags and the inner one leads, as in the scaling argument.

The linear result can be compared with a numerical solution of the full Newton equations. Started along the growing direction with $|\mathbf R|=10^{-6}a$, the midpoint is at $4.80\times10^{-5}a$ after one revolution and at $2.30\times10^{-3}a$ after two. These are the factors 48 and $48^2\approx2300$. The linear law ceases to hold when $|\mathbf R|$ is no longer small compared with $a$; it does not tell what happens to the electrons afterwards.

A symmetric disturbance behaves differently. Move both electrons outward by $\varepsilon a$ with $\varepsilon=10^{-3}$ and leave their velocities unchanged. Each angular momentum becomes $1+\varepsilon$, and the starting point is the near end of an ellipse of eccentricity $\varepsilon$. Its far end lies at $a(1+\varepsilon)^2/(1-\varepsilon)\approx a(1+3\varepsilon)$. The largest change of radius found numerically in three revolutions is $3.004\times10^{-3}a$, in agreement with this bounded motion.

## Comparison of the two

**Energy.** The estimate $-Z^2+Z/2$ and the exact model energy $-Z^2+Z/2-\tfrac1{16}$ differ by $\tfrac1{16}=0.0625$ hartree for every $Z$. The reason appears when the energy is written for any radius at fixed angular momentum 1 per electron:

$$E(a)=\frac1{a^2}-\frac{2q}{a}=\left(\frac1a-q\right)^2-q^2 .$$

The true orbit sits at the minimum, $1/a=q$. The estimate used $1/a=Z=q+\tfrac14$, which costs $(\tfrac14)^2$. Near the minimum a small error in the radius changes the energy only in second order, which is why $-3$ is close to $-3.0625$ although the radius $0.5$ bohr is $12.5\%$ below the correct $0.5714$ bohr.

**Growth.** The exact equations contain the scaling argument. For large $Z$, $\kappa-1=1/(4Z-1)$ is small and the growth is slow compared with a revolution, although the rate $\gamma$ in time rises as $Z^{3/2}$. In the first equation of motion $x''$ can then be neglected beside $(1+2\kappa)x\approx3x$, which leaves $x\approx-\tfrac23y'$. The second equation becomes

$$y''-\tfrac43y''=-(\kappa-1)y\quad\Longrightarrow\quad -\tfrac13\,y''=-(\kappa-1)y .$$

The right side is the push back towards the opposite position. The coefficient on the left is a negative effective mass, and it turns this push into growth: $\lambda^2\approx3(\kappa-1)\approx3/(4Z)$.

The exact exponent and the estimate compare as follows.

| $Z$ | exact $\lambda$ | $\sqrt{3/(4Z)}$ |
|---|---|---|
| 1 | 0.9063 | 0.8660 |
| 2 | 0.6161 | 0.6124 |
| 3 | 0.4996 | 0.5000 |
| 10 | 0.2731 | 0.2739 |

The agreement at $Z=2$ is better than the condition $\lambda\ll1$ gives reason to expect. To expand the exact root, write $\kappa=1+\delta$. Then $9\kappa^2-8\kappa=1+10\delta+9\delta^2$, whose square root is $1+5\delta+\tfrac92\delta^2-\tfrac18(10\delta)^2+\dots=1+5\delta-8\delta^2+\dots$, so $\lambda^2=3\delta-4\delta^2+\dots$. With $\delta=1/(4Z-1)=1/(4Z)+1/(16Z^2)+\dots$, the terms in $1/Z^2$ are $3/16-4/16$, and

$$\lambda^2=\frac{3}{4Z}-\frac{1}{16Z^2}+\dots,$$

so the first relative correction to $\lambda^2$ is only $-1/(12Z)$. This accounts for the closeness at large $Z$. At $Z=2$ the exact value lies above the estimate, not below it, so the higher terms outweigh the first correction there. The growth rate itself is estimated less well, $2.45$ against $1.89$ a.u., mainly because the estimate used $\omega=4$ instead of $3.0625$.

As $Z$ increases, the growth per revolution becomes weaker, but it does not vanish at any finite $Z$. If the repulsion is removed altogether, $\kappa=1$ and the roots are $\lambda^2=0$ and $-1$: the exponential growth is gone. The repulsion is thus the cause of the instability, although it cancels from the force on $\mathbf R$. It acts by slowing the rotation, so that $\omega^2$ is smaller than $Z/a^3$.

The case $Z=1$, the negative hydrogen ion, shows the other side of the trend. Its model energy is $-(\tfrac34)^2=-0.5625$ hartree, which lies below the $-0.5$ hartree of a hydrogen atom on its first Bohr orbit with the second electron at rest far away. Yet the disturbance grows by $e^{2\pi\times0.9063}\approx300$ per revolution. Lying below that value does not make this orbit stable. Nor does it forbid the loss of an electron in the classical motion: Newton's equations do not keep the remaining electron on its Bohr orbit, and it can take an energy below $-0.5$ hartree.

**The model and the quantum atom.** A full configuration-interaction calculation for helium gives $-2.9002$ hartree in the cc-pVTZ basis and $-2.9024$ hartree in the larger cc-pVQZ basis. Both are upper bounds to the nonrelativistic ground-state energy with a fixed nucleus; what they lack is the rest of the basis. The Bohr value lies $0.160$ hartree below the second one, about $5.5\%$ of it. The last digits still depend on the basis. The cc-pV5Z basis gives $-2.9032$ hartree and the complete-basis limit is $-2.9037$ hartree, which is $0.0013$ below the cc-pVQZ value. Measured from that limit the gap is $0.159$ hartree, still $5.5\%$. The change between the two basis sets is only $0.002$ hartree, which indicates that the difference is an error of the model: it binds too strongly. This does not conflict with the variational principle, which applies to the mean energy of a wave function, and the model has none. Likewise, the instability found here is a property of one classical orbit and does not imply that the quantum ground state of helium is unstable.

The numerical output below lists the main values.

## Computed results

```
Nuclear charge Z: 2
Radius a: 0.571429 bohr
Angular frequency omega: 3.0625 a.u.
Period: 2.0517 a.u. of time
Kinetic energy: 3.0625 hartree
Nuclear attraction: -7.0000 hartree
Electron repulsion: 0.8750 hartree
Total energy: -3.0625 hartree = -83.335 eV
Energy from numerical minimization: -3.06250000 hartree
kappa: 1.142857
Positive root lambda^2: 0.379551
Negative root lambda^2: -1.236693
Growth exponent lambda (units of omega): 0.616077
Stable in-plane frequency (units of omega): 1.112067
Growing direction y/x: -2.3586
Growth rate lambda*omega: 1.8867 a.u.
e-folding time: 0.5300 a.u. of time = 12.82 as
Growth factor per revolution: 47.99
Integrated |R|/a after 0 revolutions: 1.0000e-06
Integrated |R|/a after 1 revolutions: 4.7987e-05
Integrated |R|/a after 2 revolutions: 2.3027e-03
Symmetric test, initial radial change / a: 1.0e-03
Symmetric test, largest change / a in 3 revolutions: 3.004e-03
Largest growth exponent without repulsion: 9.4e-43
Z = 1: lambda = 0.9063, large-Z form = 0.8660
Z = 2: lambda = 0.6161, large-Z form = 0.6124
Z = 3: lambda = 0.4996, large-Z form = 0.5000
Z = 10: lambda = 0.2731, large-Z form = 0.2739
Z = 100: lambda = 0.0866, large-Z form = 0.0866
Helium full CI, cc-pvtz: -2.90023 hartree
Helium full CI, cc-pvqz: -2.90241 hartree
Full CI (cc-pvqz) minus Bohr model: 0.1601 hartree
```
